# Phase Averaging and Exponential Resistance in a Single-Channel Filament, part 2

How does the resistance of a phase-coherent filament grow with its number $N$ of scatterers? Electrons of energy $E$ move in one transverse mode with two spin states, without interacting with one another. Scatterer $j$ is static and elastic, with transmission probability $T_j$ and reflection probability $R_j=1-T_j$. Its amplitudes are $r_j,t_j$ for a wave from the left and $r'_j,t'_j$ for one from the right, measured at its own position. The subscript $1..j$ denotes the first $j$ scatterers taken together.

The two-terminal resistance at zero temperature and small bias is $(h/2e^2)/T$, with $h/2e^2=12.906$ kΩ, contact resistance included. "Typical" means the geometric mean over chains.

For a potential $g\,\delta(x)$ and wave number $k$,

$$
t=\frac1{1+i\zeta},\qquad r=\frac{-i\zeta}{1+i\zeta},\qquad T=\frac1{1+\zeta^2},
$$

where $\zeta=g/k$ in atomic units with electron mass 1, or $\zeta=mg/(\hbar^2k)$ in ordinary units.

Two scatterers separated by a gap $d$ transmit

$$
T_{12}=\frac{T_1T_2}{|1-ae^{i\theta}|^2}
=\frac{T_1T_2}{1+a^2-2a\cos\theta},
\tag{1}
$$

with $a=\sqrt{R_1R_2}$, round-trip phase $\theta=2kd+\arg(r_1'r_2)$ and $z=ae^{i\theta}$. If each new $\theta$ is uniform on the full circle when the earlier gaps are held fixed, then

$$
\langle\ln T_{1..N}\rangle=\sum_{j=1}^{N}\ln T_j ,
\tag{6}
$$

$$
\mathcal R_{\rm typ}=\frac{h}{2e^2}\prod_{j=1}^{N}\frac1{T_j}
=\frac{h}{2e^2}e^{N\lambda}\quad\text{for identical scatterers},
\qquad \lambda=-\ln T_1>0.
\tag{7}
$$

Independent gaps, each uniform over a window $\pi/k$, meet this condition.

The example has $N=8$ identical delta scatterers, $E=1$ eV above the subband bottom, $g=2$ eV Å, the free electron mass, $k=0.5123$ Å$^{-1}$ and $\zeta=0.5123$. Hence $T_1=0.7921$, $R_1=0.2079$ and $\lambda=0.2331$. The gaps are independent and uniform from 4.00 to 10.13 Å. Formula (7) gives 83 kΩ, and 22 380 kΩ for $N=32$. Sampled values come from 40 000 random chains. The separate pair and triple tests use the first two and all three of the strengths 2.0, −3.5 and 5.0 eV Å.

### Why other averages give other laws

Write $u=1/T$. The average of (1) in the form of a resistance is

$$
\langle u_{12}\rangle=\frac{1+R_1R_2}{T_1T_2}
=u_1u_2+(u_1-1)(u_2-1),
$$

because the cosine averages to zero and $R/T=u-1$. Multiplying by 2 and subtracting 1,

$$
2\langle u_{12}\rangle-1=4u_1u_2-2u_1-2u_2+1
=(2u_1-1)(2u_2-1).
$$

The result is linear in $u_1$, so it can be averaged again when scatterer 1 is a chain:

$$
\left\langle\frac2{T_{1..N}}-1\right\rangle
=\prod_{j=1}^{N}\left(\frac2{T_j}-1\right).
\tag{9}
$$

In the example $2/T_1-1=1.525$. The mean resistance for $N=8$ is $12.906\times(1.525^8+1)/2=195$ kΩ, more than twice the typical value. The sampled mean is 193 kΩ. High-resistance chains weigh more in an arithmetic mean. For weak scattering $2/T-1=1+2\zeta^2$, so the mean grows at a rate near $2\zeta^2$, twice the typical rate $\ln(1+\zeta^2)\simeq\zeta^2$.

Now add intensities instead of amplitudes. The right-moving intensity $F$ between two scatterers obeys $F=T_1+R_1R_2F$, and the transmission is $T_2F$. Thus

$$
T_{\rm inc}=\frac{T_1T_2}{1-R_1R_2},\qquad
\frac1{T_{\rm inc}}=u_1u_2-(u_1-1)(u_2-1)=u_1+u_2-1 .
$$

Subtracting 1 shows that $1/T-1$ adds, and for a chain

$$
\frac1{T_{\rm inc}}-1=\sum_{j=1}^{N}\left(\frac1{T_j}-1\right).
\tag{10}
$$

With $1/T_1-1=\zeta^2=0.2625$, eight scatterers give $12.906\times(1+8\times0.2625)=40.0$ kΩ.

For a pair, the phase average of $T$ itself equals $T_{\rm inc}$. Indeed $1/|1-z|^2=\sum_{m,n}z^m(z^*)^n$, and only $m=n$ survives the average, which leaves $\sum a^{2n}=1/(1-R_1R_2)$. This equality is special to a pair. As a function of $T_1$, $T_{\rm inc}=T_1/[1+(1/T_2-1)T_1]$ is concave and not linear, so the average cannot simply be repeated when scatterer 1 is a chain. For three or more scatterers the mean transmission lies below the incoherent value.

### Equal gaps as a control

Making all gaps equal removes the disorder. The result then depends on which gap is chosen. Relate the right- and left-moving amplitudes on the left of one cell to those on its right by a matrix $M$. For a delta scatterer followed by a gap $d$,

$$
M_{11}=\frac{e^{-ikd}}t=(1+i\zeta)e^{-ikd},\qquad
M_{21}=\frac{r}{t}e^{-ikd}=-i\zeta e^{-ikd}.
$$

Complex conjugation of a solution of the real Schrödinger equation exchanges the two directions of motion, so $M_{22}=M_{11}^*$ and $M_{12}=M_{21}^*$. The determinant is $1+\zeta^2-\zeta^2=1$. Half the trace is

$$
q=\mathrm{Re}\,M_{11}=\cos kd+\zeta\sin kd .
$$

If $|q|<1$, put $q=\cos\phi$. A two-by-two matrix obeys its characteristic equation, here $M^2=2M\cos\phi-1$. Repeated multiplication, with $2\cos\phi\sin N\phi-\sin(N-1)\phi=\sin(N+1)\phi$, gives

$$
M^N=\frac{\sin N\phi}{\sin\phi}M-\frac{\sin(N-1)\phi}{\sin\phi}.
$$

A purely outgoing wave on the right gives $1/T=|(M^N)_{11}|^2$, and unit determinant gives $|(M^N)_{11}|^2=1+|(M^N)_{21}|^2$. Therefore

$$
\frac1{T_{1..N}}=1+\zeta^2\frac{\sin^2N\phi}{\sin^2\phi}
\le1+\frac{\zeta^2}{1-q^2}.
$$

At equal gaps of 5 Å, with energy and strength unchanged, the largest resistance for any $N$ from 1 to 200 is 17.8 kΩ. The bound is also 17.8 kΩ at this precision. The same scatterers that typically give 22 380 kΩ at $N=32$ in random positions cannot exceed this value here. If $|q|>1$, the angle $\phi$ is complex and the sines grow exponentially. That is a band gap, where exponential growth does not need random phases. The mean of the random gaps, 7.066 Å, is such a case: there $q=-1.124$, and eight equally spaced scatterers have a resistance of 8.5 MΩ, far above the typical 83 kΩ of the random chain. Disorder can therefore lower the resistance as well as raise it.

### The filament in numbers

The random gaps run from 4.00 to 10.13 Å, a full phase window, with mean 7.066 Å. Eight scatterers have seven gaps, so the mean length is $7\times7.066=49.5$ Å, or 4.95 nm. The typical resistance follows from

$$
N\lambda=8\times0.2331=1.865,\qquad
\mathcal R_{\rm typ}=12.906\,e^{1.865}=83\ \text{kΩ}.
$$

The sampled value of $\langle-\ln T\rangle$ is $1.868\pm0.006$. The central 80% of chains lie between 19 and 463 kΩ, a factor of 25 between chains with the same scatterers. One sample therefore cannot establish the law.

The decay length of the typical transmission is the mean gap divided by $\lambda$: $7.066/0.2331=30.3$ Å, or 3.03 nm. It refers to probability; the corresponding length for the amplitude is twice as large.

### How far the assumptions carry

Thermal averaging replaces $T(E)$ by its average weighted with minus the energy derivative of the Fermi function. For one set of chains, the geometric-mean resistance is 82.5 kΩ at zero temperature, 82.2 kΩ at 30 K and 69.3 kΩ at 300 K. The last is 16% below the first. An energy shift $\delta E$ changes the round-trip phase over the length $L$ by about $2L\delta E/(\hbar v)$, with $\hbar v=2E/k=3.90$ eV Å. The thermal energy at 300 K, 0.0259 eV, gives 0.66 rad, so partial averaging is expected. Averaging over a 0.1 eV window, as for a 0.1 V bias without its potential drop, gives 75.7 kΩ, 8% below the same reference.

Loss of coherence is more serious. A single transit takes 8.3 fs, against a rough inelastic time of 10 fs. Multiple reflections delay the transmitted electrons further, to about 14 fs on average when each chain is weighted by its transmission. If coherence is lost once, halfway along, the two blocks combine by (10) and the typical resistance is 57 kΩ. If it is lost between all neighbours, the value is 40 kΩ. These two values assume that the phase is lost while the direction of motion is kept. If each event also randomises the direction, $1/T$ adds instead of $1/T-1$, and the values become about 72 kΩ and $8\times12.906/T_1=130$ kΩ. For chains much longer than the coherence length, blocks add and growth becomes linear again.

The phase condition matters as much. Halving the gap window while keeping the smallest gap at 4 Å gives 42 kΩ instead of 83 kΩ. The outcome depends on where the narrower window lies: centred on the same mean gap of 7.07 Å, which falls in the band gap of the equally spaced chain, it gives about 1.9 MΩ. Changing the mass at fixed energy, strength and gaps also changes the phases. Since $\zeta^2\propto m$, a mass of 2 would give $12.906\times(1+2\times0.2625)^8=377$ kΩ by (7), but the sampled value is 1010 kΩ. The window is then $\sqrt2$ times the full phase window, and (7) no longer applies. For mass 0.5 the corresponding values are 35 and 26.5 kΩ.

One channel is a good approximation for propagation between scatterers in a square hard-wall wire 5 Å wide: the next subband lies 4.51 eV above the lowest, and its intensity falls to $4.6\times10^{-4}$ over the smallest gap. Closed subbands can still change the scattering at each site, so $g$ must be read as an effective strength that already includes them. The distinction matters: if 2.0 eV Å were instead the bare strength of a point scatterer coupled equally to the open subband and one closed subband, the effective strength would be 1.57 eV Å and the typical resistance 43 kΩ. Electron repulsion is not negligible. If the channel is filled up to 1 eV, the mean electron spacing is $\pi/(2k)=3.07$ Å. The repulsion between two electrons at that distance is 1.17 eV for relative permittivity 4 and 0.23 eV for 20, compared with a kinetic energy of 1 eV at the Fermi level. Even at the larger mean gap between scatterers it is 0.51 and 0.10 eV. Its effect on the resistance has not been calculated.

### Relation to hafnium dioxide switching films

The example is sized after a chain of oxygen vacancies in a hafnium dioxide film about 5 nm thick, read at 0.1 V. The field is 0.20 MV/cm, well below a rough breakdown field of 5 MV/cm. Resistances near $h/2e^2$ are the natural scale for a filament with a one-channel constriction. The mass, energy and scatterer strength are round model values, not properties calculated for this oxide. The model also assumes that a propagating channel already exists and treats the defects only as scatterers in it. Vacancy levels in this oxide lie in the band gap and help to form the conducting path. Between well-separated vacancies the wave is then evanescent, there is no round-trip phase to average, and the derivation does not apply. A single channel along the full film thickness is an extreme case, since a filament may be wider over much of its length. Vacancies also occupy discrete sites, which need not spread the phase uniformly. At room temperature full coherence is in doubt; within the model, its loss moves 83 kΩ towards 57 or 40 kΩ if the direction of motion is kept, and towards 72 or 130 kΩ if it is randomised. The neglect of electron repulsion is also in doubt, and its effect is not known here. The exponential law should therefore be used for a low-temperature, phase-coherent, one-channel section with well-spread phases and negligible electron repulsion, and not as a general rule for device resistance against film thickness.

### Implementing the result

For one chain, the recursion needs the reflection amplitude of the left part as seen from its right end. A wave from the right is either reflected at the new scatterer, or enters, makes round trips and leaves. Summing these paths gives

$$
r'_{1..j}=r'_j+
\frac{t_jt'_j\,r'_{1..j-1}e^{2ikd}}
{1-r'_{1..j-1}r_je^{2ikd}} .
$$

For a delta scatterer $r'_j=r_j$ and $t'_j=t_j$. Start with $r'_1$ and $\ln T_1$. At each new scatterer, add $\ln T_j-\ln|1-r'_{1..j-1}r_je^{2ikd}|^2$ to the logarithm of the transmission, then update $r'$. Storing the logarithm avoids underflow for long chains.

The average over chains must be taken of $-\ln T$, with standard error equal to the sample spread divided by the square root of the number of chains. A thermal or bias average belongs inside each chain and acts on $T$, before the logarithm is taken, because a measurement on one filament sums currents over energy. The remaining values for comparison are in the numerical output.

## Numbers as computed

```
Energy above subband bottom: 1.00 eV; mass: 1 electron mass
Scatterer strength g: 2.00 eV angstrom; number N: 8
Wave number k: 0.5123 1/angstrom; zeta: 0.5123
Gap range: 4.00 to 10.13 angstrom
Gap window pi/k: 6.132 angstrom; mean gap: 7.066 angstrom
Mean filament length: 49.5 angstrom = 4.95 nm
One scatterer: T = 0.7921, R = 0.2079, -ln T = 0.2331
Resistance unit h/(2e^2): 12.906 kohm
Unequal test strengths (eV angstrom): 2.0 -3.5 5.0
Their transmissions: 0.7921 0.5544 0.3787
Pair: sum of ln T = -0.822970, average = -0.822970
Triple: sum of ln T = -1.793911, average = -1.793911
Pair variance of ln T: 0.189767
Pair T range over phase: 0.2581 to 0.9075
Half-window correction to pair average ln T: 0.3612
N=8 sum of -ln T: 1.8646; sampled: 1.8675 +- 0.0060
N=8 standard deviation of ln T: 1.209
N=8 typical resistance, formula: 83.29 kohm
N=8 median resistance, sampled: 72.39 kohm
N=8 10 to 90 percent range: 18.7 to 463.1 kohm
N=8 mean resistance: formula 195.2, sampled 192.6 kohm
N=8 incoherent resistance: 40.01 kohm
Decay length of typical T: 30.3 angstrom = 3.03 nm
Resistances in kohm; last column is standard deviation of ln T
N  formula  sampled_geometric  median  incoherent  sd
 2 20.571 20.533 21.416 19.681 0.295
 4 32.786 32.798 28.908 26.456 0.652
 8 83.286 83.533 72.385 40.007 1.209
16 537.44 539.07 473.55 67.107 2.080
32 22380 22832 21008 121.31 3.303
64 3.8808e+07 3.6975e+07 3.617e+07 229.71 4.968
Equal gaps of 5.0 angstrom: largest resistance for N=1..200 17.81 kohm, bound 17.81 kohm
Neglected effects, N=8, geometric-mean resistance:
Same-sample reference at 0 K: 82.5 kohm
Thermal average at 30 K: 82.2 kohm; at 300 K: 69.3 kohm
Bias window 0.1 V at 0 K: 75.7 kohm
Coherence lost once, halfway: 57.2 kohm
Half gap window: 42.2 kohm
Mass 0.5: 26.5 kohm; mass 2: 1009.7 kohm
Speed: 5.93 angstrom/fs; single transit: 8.3 fs
Rough inelastic time (input): 10 fs
Next subband for 5 angstrom hard-wall square wire: 4.51 eV
Its leakage factor over smallest gap: 4.6e-04
Electron repulsion at mean gap, permittivity 4: 0.509 eV
Electron repulsion at mean gap, permittivity 20: 0.102 eV
Thermal energy at 300 K: 0.0259 eV
Read field: 0.20 MV/cm; rough breakdown (input): 5 MV/cm
```
